# Why a Better Trial State Lowers the Noise in Imaginary-Time Projection: a program that tests the result

```python
"""
Result under test: the variance of the local energy vanishes quadratically
in the error of the trial state, so shrinking a small error of a given form
lowers the noise.

Two-level model in the walker basis (L, R), energies in mHa, hbar = 1:
    H = [[-h, -t], [-t, h]],  ground state (cos phi, sin phi), gap D = E1 - E0
Trial state: T = cos(theta) |0> + sin(theta) |1>
Local energy: E_loc(x) = <T|H|x> / <T|x>
Trial sampling,  probability T(x)^2:
    variance = D^2 sin^2(theta) cos^2(theta)
Mixed sampling,  probability T(x) <x|0> / <T|0>:
    variance = D^2 sin^2(theta) sin(2 phi) / sin(2 (phi + theta))
Weighted paths of imaginary-time length tau: w = exp(-integral(E_loc - E0)),
    squared noise per path tends to D^2 theta^2 for small theta.
"""
import numpy as np
from scipy.linalg import expm

h, t = 60.0, 80.0            # mHa
tau = 0.02                   # 1/mHa
target_error = 0.1           # mHa
batches, batch_size = 2000, 400

H = np.array([[-h, -t], [-t, h]])
(E0, E1), vectors = np.linalg.eigh(H)
ground = vectors[:, 0] * np.sign(vectors[0, 0])
excited = vectors[:, 1] * np.sign(vectors[1, 1])
gap = E1 - E0
phi = 0.5 * np.arctan2(t, h)
assert np.allclose(ground, [np.cos(phi), np.sin(phi)])
assert np.allclose(excited, [-np.sin(phi), np.cos(phi)])
assert np.isclose(gap, 2 * np.hypot(h, t))


def trial_state(theta):
    return np.cos(theta) * ground + np.sin(theta) * excited


def local_energies(trial, hamiltonian=H):
    return (hamiltonian @ trial) / trial


def mean_and_variance(probability, values):
    mean = probability @ values
    return mean, probability @ (values - mean) ** 2


def trial_statistics(theta):
    T = trial_state(theta)
    return mean_and_variance(T**2, local_energies(T))


def mixed_probability(theta):
    T = trial_state(theta)
    return T * ground / (T @ ground)


def mixed_statistics(theta):
    T = trial_state(theta)
    return mean_and_variance(mixed_probability(theta), local_energies(T))


def hop_rates(T):
    """Rates L->R and R->L of the importance-sampled walk."""
    return np.array([t * T[1] / T[0], t * T[0] / T[1]])


def path_moments(theta):
    """Exact path averages: relative weight variance, E(tau), noise^2."""
    T = trial_state(theta)
    e = local_energies(T)
    r = hop_rates(T)
    hops = np.array([[-r[0], r[1]], [r[0], -r[1]]])
    first = expm(tau * (hops - np.diag(e - E0))) @ T**2
    second = expm(tau * (hops - 2 * np.diag(e - E0))) @ T**2
    norm = first.sum()
    energy = first @ e / norm
    noise2 = second @ (e - energy) ** 2 / norm**2
    return second.sum() / norm**2 - 1, energy, noise2


def projected_excess(theta):
    decay = np.exp(-gap * tau)
    s2, c2 = np.sin(theta) ** 2, np.cos(theta) ** 2
    return gap * s2 * decay / (c2 + s2 * decay)


def simulate(theta, n, rng):
    """Random hopping paths: final weights and final local energies."""
    T = trial_state(theta)
    e = local_energies(T)
    rates = hop_rates(T)
    site = (rng.random(n) < T[1] ** 2).astype(int)
    remaining = np.full(n, tau)
    action = np.zeros(n)
    active = np.arange(n)
    while active.size:
        here = site[active]
        wait = rng.exponential(size=active.size) / rates[here]
        hop = wait < remaining[active]
        stay = np.minimum(wait, remaining[active])
        action[active] += (e[here] - E0) * stay
        remaining[active] -= stay
        active = active[hop]
        site[active] = 1 - site[active]
    return np.exp(-action), e[site]


rng = np.random.default_rng(12345)

# Local energies, means and variances over the whole positive window.
for theta in np.linspace(-phi + 0.02, np.pi / 2 - phi - 0.02, 101):
    T = trial_state(theta)
    for walker in rng.random((5, 2)) + 0.05:
        direct = (T @ H @ walker) / (T @ walker) - E0
        cause = gap * np.sin(theta) * (excited @ walker) / (T @ walker)
        assert np.isclose(direct, cause, rtol=1e-9, atol=1e-9)
    ET, var_trial = trial_statistics(theta)
    EM, var_mixed = mixed_statistics(theta)
    assert np.isclose(ET - E0, gap * np.sin(theta) ** 2, atol=1e-9)
    assert np.isclose(EM, E0, atol=1e-8)
    law = (gap * np.sin(theta) * np.cos(theta)) ** 2
    assert np.isclose(var_trial, law, rtol=1e-8, atol=1e-7)
    assert np.isclose(var_trial, (ET - E0) * (E1 - ET), rtol=1e-8, atol=1e-7)
    law = (gap * np.sin(theta)) ** 2 * np.sin(2 * phi)
    law /= np.sin(2 * (phi + theta))
    assert np.isclose(var_mixed, law, rtol=1e-8, atol=1e-7)

# The mixed variance rises steadily away from the exact state, on both sides.
for edge in (np.pi / 2 - phi, -phi):
    outward = np.linspace(0.001, 0.99, 200) * edge
    assert np.all(np.diff([mixed_statistics(a)[1] for a in outward]) > 0)

# Zero variance also occurs at the excited state.
E_end, var_end = trial_statistics(np.pi / 2)
assert np.isclose(E_end, E1) and var_end < 1e-15 * gap**2

# Path averages agree with direct projection of the trial state.
for theta in (-0.2, 0.05, 0.3):
    T = trial_state(theta)
    projected = expm(-tau * (H - E0 * np.eye(2))) @ T
    direct = (T @ H @ projected) / (T @ projected)
    assert np.isclose(path_moments(theta)[1], direct, atol=1e-9)
    assert np.isclose(direct - E0, projected_excess(theta), atol=1e-9)

# Powers of theta at small angles, and the common prefactor gap^2.
small = 1e-3
quantities = {
    "trial variance": lambda a: trial_statistics(a)[1],
    "mixed variance": lambda a: mixed_statistics(a)[1],
    "path noise squared": lambda a: path_moments(a)[2],
    "weight variance": lambda a: path_moments(a)[0],
}
powers = {}
for name, function in quantities.items():
    powers[name] = np.log2(function(2 * small) / function(small))
    assert abs(powers[name] - 2) < 0.02
    if name != "weight variance":
        assert abs(function(small) / (gap * small) ** 2 - 1) < 0.01

# With the exact trial every single path gives E0 with unit weight.
w, e = simulate(0.0, 2000, rng)
assert np.allclose(w, 1, atol=1e-10) and np.allclose(e, E0, atol=1e-9)

print(f"h, t = {h:.0f}, {t:.0f} mHa")
print(f"E0, E1 = {E0:.1f}, {E1:.1f} mHa")
print(f"gap D = {gap:.1f} mHa")
print(f"phi = {phi:.4f} rad")
print(f"ground amplitudes L, R = {ground[0]:.4f}, {ground[1]:.4f}")
print(f"tau = {tau:.3f} 1/mHa, D*tau = {gap * tau:.1f}")
print(f"simulation: {batches} batches of {batch_size} paths per theta")

angles = (0.20, 0.10, 0.05)
for theta in angles:
    T = trial_state(theta)
    eloc = local_energies(T)
    ET, var_trial = trial_statistics(theta)
    _, var_mixed = mixed_statistics(theta)
    weight_var, energy, noise2 = path_moments(theta)
    w, e = simulate(theta, batches * batch_size, rng)
    estimate = (w @ e) / w.sum()
    wb = w.reshape(batches, batch_size)
    eb = e.reshape(batches, batch_size)
    scatter = np.std((wb * eb).sum(1) / wb.sum(1), ddof=1)
    predicted = np.sqrt(noise2 / batch_size)
    full_error = np.sqrt(noise2 / w.size)
    # Five standard errors for the mean; the scatter carries a sampling error
    # near 1.6 percent and finite-batch corrections of order 1/batch_size.
    assert abs(estimate - energy) < 5 * full_error
    assert abs(scatter / predicted - 1) < 0.10
    print(f"theta = {theta:.2f} rad")
    print(f"  trial amplitudes L, R = {T[0]:.4f}, {T[1]:.4f}")
    print(f"  E_loc(L), E_loc(R) = {eloc[0]:.3f}, {eloc[1]:.3f} mHa")
    print(f"  P(L) trial, mixed = {T[0]**2:.4f}, "
          f"{mixed_probability(theta)[0]:.4f}")
    print(f"  E_T - E0 = {ET - E0:.3f} mHa")
    print(f"  variance, trial sampling = {var_trial:.1f} mHa^2")
    print(f"  variance, mixed sampling = {var_mixed:.1f} mHa^2")
    print(f"  (D*theta)^2 = {(gap * theta)**2:.1f} mHa^2")
    print(f"  mixed samples for {target_error} mHa error = "
          f"{var_mixed / target_error**2:.0f}")
    print(f"  relative weight variance = {weight_var:.4f}")
    print(f"  E(tau)-E0 exact, sim = {energy - E0:.4f}, "
          f"{estimate - E0:.4f} +- {full_error:.4f} mHa")
    print(f"  batch scatter predicted, sim = {predicted:.3f}, "
          f"{scatter:.3f} mHa")

print("Reduction factors, theta 0.20->0.10 and 0.10->0.05:")
for name, function in quantities.items():
    q = [function(a) for a in angles]
    print(f"  {name}: {q[0] / q[1]:.3f}, {q[1] / q[2]:.3f}")
print("Powers of theta near 0.001 rad (same order):")
print("  " + ", ".join(f"{p:.4f}" for p in powers.values()))

# Three levels: the energy of the contamination matters as well.
levels = np.array([0.0, 200.0, 1000.0])       # mHa above the ground state
v = np.array([1.0, 2.0, 3.0])
basis = np.eye(3) - 2 * np.outer(v, v) / (v @ v)
H3 = basis @ np.diag(levels) @ basis.T


def three_level_variance(theta, direction):
    """Variance from local energies, checked against the general law."""
    direction = np.array(direction) / np.linalg.norm(direction)
    contamination = basis[:, 1:] @ direction
    T = np.cos(theta) * basis[:, 0] + np.sin(theta) * contamination
    assert np.min(np.abs(T)) > 1e-3
    _, variance = mean_and_variance(T**2, local_energies(T, H3))
    m1 = direction**2 @ levels[1:]
    m2 = direction**2 @ levels[1:] ** 2
    s2 = np.sin(theta) ** 2
    assert np.isclose(variance, s2 * m2 - s2**2 * m1**2, rtol=1e-8)
    return variance


three_level_variance(0.15, [0.6, -0.8])
low = three_level_variance(0.10, [1.0, 0.0])
high = three_level_variance(0.05, [0.0, 1.0])
assert high > low
print(f"Three levels at {levels[0]:.0f}, {levels[1]:.0f}, "
      f"{levels[2]:.0f} mHa, trial sampling:")
print(f"  theta 0.10 into middle level: variance {low:.1f} mHa^2")
print(f"  theta 0.05 into top level: variance {high:.1f} mHa^2")
print("ALL CHECKS PASSED")
```

It prints:

```
h, t = 60, 80 mHa
E0, E1 = -100.0, 100.0 mHa
gap D = 200.0 mHa
phi = 0.4636 rad
ground amplitudes L, R = 0.8944, 0.4472
tau = 0.020 1/mHa, D*tau = 4.0
simulation: 2000 batches of 400 paths per theta
theta = 0.20 rad
  trial amplitudes L, R = 0.7878, 0.6160
  E_loc(L), E_loc(R) = -122.557, -42.306 mHa
  P(L) trial, mixed = 0.6206, 0.7189
  E_T - E0 = 7.894 mHa
  variance, trial sampling = 1516.5 mHa^2
  variance, mixed sampling = 1301.4 mHa^2
  (D*theta)^2 = 1600.0 mHa^2
  mixed samples for 0.1 mHa error = 130142
  relative weight variance = 0.2008
  E(tau)-E0 exact, sim = 0.1504, 0.1371 +- 0.0410 mHa
  batch scatter predicted, sim = 1.834, 1.867 mHa
theta = 0.10 rad
  trial amplitudes L, R = 0.8453, 0.5343
  E_loc(L), E_loc(R) = -110.563, -66.574 mHa
  P(L) trial, mixed = 0.7146, 0.7599
  E_T - E0 = 1.993 mHa
  variance, trial sampling = 394.7 mHa^2
  variance, mixed sampling = 353.1 mHa^2
  (D*theta)^2 = 400.0 mHa^2
  mixed samples for 0.1 mHa error = 35309
  relative weight variance = 0.0523
  E(tau)-E0 exact, sim = 0.0369, -0.0144 +- 0.0205 mHa
  batch scatter predicted, sim = 0.915, 0.915 mHa
theta = 0.05 rad
  trial amplitudes L, R = 0.8710, 0.4914
  E_loc(L), E_loc(R) = -105.133, -81.804 mHa
  P(L) trial, mixed = 0.7586, 0.7800
  E_T - E0 = 0.500 mHa
  variance, trial sampling = 99.7 mHa^2
  variance, mixed sampling = 93.4 mHa^2
  (D*theta)^2 = 100.0 mHa^2
  mixed samples for 0.1 mHa error = 9339
  relative weight variance = 0.0138
  E(tau)-E0 exact, sim = 0.0092, 0.0107 +- 0.0106 mHa
  batch scatter predicted, sim = 0.472, 0.465 mHa
Reduction factors, theta 0.20->0.10 and 0.10->0.05:
  trial variance: 3.842, 3.960
  mixed variance: 3.686, 3.781
  path noise squared: 4.015, 3.761
  weight variance: 3.840, 3.780
Powers of theta near 0.001 rad (same order):
  2.0000, 1.9978, 1.9958, 1.9970
Three levels at 0, 200, 1000 mHa, trial sampling:
  theta 0.10 into middle level: variance 394.7 mHa^2
  theta 0.05 into top level: variance 2491.7 mHa^2
ALL CHECKS PASSED
```
